**Harmonics of two identical rf sheaths with a cubic charge-voltage law**

For $V_s=a\sigma^2-c\sigma^3$ and charges $\sigma_0\pm\sigma_a\sin\theta$, the electrode voltage has the third harmonic $-(c/2)\sigma_a^3\sin3\theta$ and no second harmonic. Here $\sigma$ is the uncovered positive charge per area, $V_s$ the plasma-to-electrode drop, $\sigma_0$ the mean charge and $\sigma_a$ the charge swing. The program obtains the sheath voltage by quadrature of the ion profile and asserts that its harmonics agree with the derived formulas. It also asserts the second harmonic caused by unequal mean charges, the weak-gradient rule for a linear density profile, and the harmonic ratio at three drive levels. A separate time integration with ion and electron currents starts from unequal charges and asserts that the second harmonic and dc voltage vanish within $10^{-6}$ V. For the 27.12 MHz example the output shows a fundamental of 668 V and a third harmonic of 10.2 V at full sheath collapse. With conduction these become 744 V and 10.3 V. The program also asserts the bulk-plasma correction formula for uniform bulk density and prints estimates for thermal electrons, ion motion and standing waves.

## Verification by program

```python
"""Identical opposed rf sheaths with a cubic charge-voltage law.

Result under test: if each sheath obeys Vs = a*sigma^2 - c*sigma^3 and
sigma_1,2 = sigma_0 +/- sigma_a*sin(theta), the voltage of electrode 1
relative to electrode 2 has the third harmonic -(c/2)*sigma_a^3*sin(3 theta)
and no second harmonic. Unequal mean charges restore a second harmonic.

sigma: uncovered positive charge per area; Vs: plasma-to-electrode drop;
n0: ion density at the electrode; L: length in n = n0/sqrt(1-x/L);
theta = omega*t. All internal quantities are SI; temperature is in volts.
"""
import math
import numpy as np
from scipy.constants import e, epsilon_0 as eps0, m_e, atomic_mass, c as light
from scipy.optimize import brentq

# Rough, round parameters of a parallel-plate processing reactor
frequency = 27.12e6
current = 130.0
n0 = 1e15
L = 8e-3
Te = 3.0
ion_mass = 40 * atomic_mass
bulk_density = 5e15
collision_rate = 1e9
gap = 40e-3
radius = 0.10

omega = 2 * math.pi * frequency
swing = current / omega
a = 1 / (2 * eps0 * e * n0)
c = 1 / (12 * eps0 * e**2 * n0**2 * L)
r = swing / (e * n0 * L)

N = 256
theta = 2 * np.pi * np.arange(N) / N
nodes, weights = np.polynomial.legendre.leggauss(60)


def rising(y):
    return 1 / np.sqrt(1 - y)


def uniform(y):
    return np.ones_like(y)


def moment(y, profile, power):
    """Integral of profile*y^power from zero to y, with y = x/L."""
    points = 0.5 * y * (nodes + 1)
    return 0.5 * y * np.sum(weights * profile(points) * points**power)


def sheath(sigma, profile):
    """Edge position and voltage from Poisson's equation by quadrature."""
    target = max(sigma, 0.0) / (e * n0 * L)
    if target == 0:
        return 0.0, 0.0
    y = brentq(lambda z: moment(z, profile, 0) - target, 0, 0.999,
               xtol=1e-15, rtol=1e-14)
    return L * y, e * n0 * L**2 / eps0 * moment(y, profile, 1)


def discharge(mean, amplitude, offset=0.0, profile=rising):
    """Electrode voltage, first sheath voltage, and total sheath width."""
    x = offset + amplitude * np.sin(theta)
    first = np.array([sheath(q, profile) for q in mean + x])
    second = np.array([sheath(q, profile) for q in mean - x])
    return second[:, 1] - first[:, 1], first[:, 1], first[:, 0] + second[:, 0]


def harmonic(signal, k):
    """Sine and cosine coefficients of harmonic k."""
    return (2 * np.mean(signal * np.sin(k * theta)),
            2 * np.mean(signal * np.cos(k * theta)))


def close(x, y, rel=1e-8, absolute=1e-7):
    return math.isclose(x, y, rel_tol=rel, abs_tol=absolute)


# Cubic law against direct quadrature of the ion profile
for fraction in (0.2, 0.7, 1.3, 2.0):
    q = fraction * swing
    edge, drop = sheath(q, rising)
    assert close(drop, a * q**2 - c * q**3)
    h = 1e-4 * swing
    slope = (sheath(q + h, rising)[1] - sheath(q - h, rising)[1]) / (2 * h)
    assert math.isclose(edge, eps0 * slope, rel_tol=1e-6)

# Harmonics for full collapse of each sheath
voltage, one_sheath, widths = discharge(swing, swing)
V1 = -(4 * a * swing**2 - 7.5 * c * swing**3)
V3 = -0.5 * c * swing**3
single2 = -0.5 * (a - 3 * c * swing) * swing**2
assert close(harmonic(voltage, 1)[0], V1)
assert close(harmonic(voltage, 3)[0], V3)
assert close(harmonic(one_sheath, 2)[1], single2)
assert abs(single2) > 10
assert max(map(abs, harmonic(voltage, 2))) < 1e-7
assert max(map(abs, harmonic(voltage, 5))) < 1e-7
assert abs(np.mean(voltage)) < 1e-7

# Unequal mean charges, with and without the cubic term
mean_off, delta = 1.1 * swing, 0.1 * swing
off_voltage = discharge(mean_off, swing, delta)[0]
K = 4 * a * mean_off - 6 * c * mean_off**2
off1 = -K * swing + 6 * c * delta**2 * swing + 1.5 * c * swing**3
off2 = -3 * c * delta * swing**2
off_dc = -K * delta + 2 * c * delta**3 + 3 * c * delta * swing**2
assert close(harmonic(off_voltage, 1)[0], off1)
assert close(harmonic(off_voltage, 2)[1], off2)
assert close(harmonic(off_voltage, 3)[0], V3)
assert close(np.mean(off_voltage), off_dc)
flat = discharge(0.44 * swing, 0.4 * swing, 0.04 * swing, uniform)[0]
assert max(abs(v) for k in (2, 3) for v in harmonic(flat, k)) < 1e-7

# Weak linear density gradient: another profile, same leading cubic rule
gradient = 0.004
small = 0.4 * swing
linear = discharge(small, small, profile=lambda y: 1 + gradient * y)[0]
c_linear = gradient / (6 * eps0 * e**2 * n0**2 * L)
# One percent allows for the next order in the density gradient.
assert math.isclose(harmonic(linear, 3)[0], -0.5 * c_linear * small**3,
                    rel_tol=0.01)
assert max(map(abs, harmonic(linear, 2))) < 1e-7

# Ratio of harmonics at full collapse and its upper bound for this ion profile
for trial in (0.3, 0.6, 0.9):
    q = trial * e * n0 * L
    wave = discharge(q, q)[0]
    ratio = harmonic(wave, 3)[0] / harmonic(wave, 1)[0]
    assert math.isclose(ratio, trial / (48 - 15 * trial), rel_tol=1e-6)
    assert ratio < 1 / 33

# Conduction currents: two floating sheaths start with unequal charges
edge_density = n0 / (1 - r)
ion_current = e * edge_density * math.sqrt(e * Te / ion_mass)
electron_current = e * n0 * math.sqrt(8 * e * Te / (math.pi * m_e)) / 4
starts = (1.5, 1.15)


def settle(cubic):
    """Integrate to the periodic state; return both charge waveforms."""
    step = 2 * math.pi / N
    waves = []
    for start, sign in zip(starts, (1, -1)):
        q = start * swing

        def rate(charge, phase):
            drop = a * charge**2 - cubic * charge**3
            return (sign * current * math.cos(phase) - ion_current
                    + electron_current * math.exp(-drop / Te)) / omega

        for cycle in range(80):
            wave = np.empty(N)
            for j in range(N):
                phase = j * step
                wave[j] = q
                k1 = rate(q, phase)
                k2 = rate(q + step * k1 / 2, phase + step / 2)
                k3 = rate(q + step * k2 / 2, phase + step / 2)
                k4 = rate(q + step * k3, phase + step)
                q += step * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        waves.append(wave)
    return waves


def cubic_drop(q, cubic):
    return a * q**2 - cubic * q**3


q1, q2 = settle(c)
u1, u2 = settle(0.0)
real_voltage = cubic_drop(q2, c) - cubic_drop(q1, c)
flat_voltage = cubic_drop(u2, 0) - cubic_drop(u1, 0)
for wave in (real_voltage, flat_voltage):
    assert max(map(abs, harmonic(wave, 2))) < 1e-6
    assert abs(np.mean(wave)) < 1e-6
assert min(q1.min(), q2.min(), u1.min(), u2.min()) > 0
assert max(q1.max(), q2.max()) < 2 * e * n0 * L
real3 = harmonic(real_voltage, 3)
flat3 = harmonic(flat_voltage, 3)


# Thermal electrons: leading estimate of edge smoothing and ambipolar drop
def thermal_drop(q):
    cold = cubic_drop(q, c)
    hot = np.linspace(0, math.sqrt(cold.max() + 10 * Te), 100001)**2
    base = hot + Te * np.expm1(-hot / Te)
    return np.interp(cold, base, hot) + Te * np.log(1 - q / (2*e*n0*L))


thermal3 = harmonic(thermal_drop(q2) - thermal_drop(q1) - real_voltage, 3)

# Ion motion: collisionless response of each ion layer to the rf field
layers = 2 * swing * (np.arange(400) + 0.5) / 400
charge = swing * (1 + np.sin(theta))
field = np.maximum(charge[None, :] - layers[:, None], 0) / eps0
spectrum = np.fft.rfft(field, axis=1)
order = np.arange(spectrum.shape[1])
spectrum[:, 0] = 0
spectrum[:, 1:] *= e / (ion_mass * (order[1:] * omega)**2)
shift = np.fft.irfft(spectrum, n=N, axis=1)
change = np.sum(shift * (field > 0), axis=0) * (2 * swing / 400) / eps0
ion3 = harmonic(np.roll(change, N // 2) - change, 3)

# Bulk plasma of changing length, with uniform density up to the moving edges.
# The thinner plasma within the sheath profile makes the third harmonic
# about seven times larger in this example, roughly 2.3 V.
plasma_frequency2 = bulk_density * e**2 / (eps0 * m_e)
bulk_field = (m_e * current / (bulk_density * e**2)
              * (collision_rate * np.cos(theta) - omega * np.sin(theta)))
bulk3 = math.hypot(*harmonic(bulk_field * (gap - widths), 3))
bulk_ratio = 3 * omega * math.hypot(omega, collision_rate) / plasma_frequency2
assert math.isclose(bulk3 / abs(V3), bulk_ratio, rel_tol=1e-6)

# Radial standing wave at the third harmonic, to leading order
wave_number = 3 * omega / light * math.sqrt(gap / np.mean(widths))
standing = (wave_number * radius)**2 / 4
ion_frequency = math.sqrt(n0 * e**2 / (eps0 * ion_mass)) / (2 * math.pi)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Frequency", frequency / 1e6, "MHz")
show("Current density amplitude J", current / 10, "mA/cm2")
show("Ion density at electrode n0", n0 / 1e6, "cm^-3")
show("Profile length L", L * 1e3, "mm")
show("Electron temperature", Te, "eV")
show("Ion mass", ion_mass / atomic_mass, "u")
show("Bulk density", bulk_density / 1e6, "cm^-3")
show("Electron collision rate", collision_rate, "s^-1")
show("Gap", gap * 1e3, "mm")
show("Electrode radius", radius * 100, "cm")
show("Charge swing sigma_a", swing * 100, "uC/cm2", ".5g")
show("Quadratic coefficient a", a, "V m^4/C^2", ".5g")
show("Cubic coefficient c", c, "V m^6/C^3", ".5g")
show("Swing ratio r", r, "", ".5f")
show("a*sigma_a^2", a * swing**2, "V", ".3f")
show("c*sigma_a^3", c * swing**3, "V", ".3f")
show("Maximum sheath width", sheath(2 * swing, rising)[0] * 1e3, "mm")
show("Maximum sheath voltage", one_sheath.max(), "V", ".2f")
show("Ion density at maximum edge", edge_density / 1e6, "cm^-3")
show("First harmonic, sine part", harmonic(voltage, 1)[0], "V", ".3f")
show("Third harmonic, sine part", harmonic(voltage, 3)[0], "V", ".3f")
show("Third/first ratio", 100 * V3 / V1, "%", ".3f")
show("Upper bound of ratio, this profile", 100 / 33, "%", ".3f")
show("Second harmonic, one sheath, cosine", single2, "V", ".3f")
show("Second harmonic, total, below", 1e-7, "V")
show("Offset case sigma_0/sigma_a", mean_off / swing, "")
show("Offset case delta/sigma_a", delta / swing, "")
show("Offset case dc voltage", np.mean(off_voltage), "V", ".3f")
show("Offset case second, cosine", harmonic(off_voltage, 2)[1], "V", ".3f")
show("Ion current density", ion_current / 10, "mA/cm2")
show("Electron saturation current", electron_current / 10, "mA/cm2")
show("Start mean charge 1/sigma_a", starts[0], "")
show("Start mean charge 2/sigma_a", starts[1], "")
show("Settled mean charge/sigma_a", np.mean(q1) / swing, "", ".4f")
show("Settled minimum sheath voltage", cubic_drop(q1, c).min(), "V", ".2f")
show("With conduction: first, sine", harmonic(real_voltage, 1)[0], "V", ".2f")
show("With conduction: third, sine", real3[0], "V", ".3f")
show("With conduction: third, cosine", real3[1], "V", ".3f")
show("With conduction: third, amplitude", math.hypot(*real3), "V", ".3f")
show("With conduction: second and dc below", 1e-6, "V")
show("Conduction, c=0: third, sine", flat3[0], "V", ".3f")
show("Conduction, c=0: third, cosine", flat3[1], "V", ".3f")
show("Thermal change of third, sine", thermal3[0], "V", ".3f")
show("Thermal change of third, cosine", thermal3[1], "V", ".3f")
show("Ion plasma frequency at electrode", ion_frequency / 1e6, "MHz")
show("Ion-motion change of third, sine", ion3[0], "V", ".3f")
show("Bulk third harmonic amplitude, uniform density", bulk3, "V", ".3f")
show("Bulk/sheath third harmonic, uniform density", 100 * bulk_ratio, "%", ".2f")
show("Standing-wave centre-edge variation", 100 * standing, "%", ".2f")
print("success")
```

Printed output:

```
Frequency: 27.12 MHz
Current density amplitude J: 13 mA/cm2
Ion density at electrode n0: 1e+09 cm^-3
Profile length L: 8 mm
Electron temperature: 3 eV
Ion mass: 40 u
Bulk density: 5e+09 cm^-3
Electron collision rate: 1e+09 s^-1
Gap: 40 mm
Electrode radius: 10 cm
Charge swing sigma_a: 7.6291e-05 uC/cm2
Quadratic coefficient a: 3.5246e+14 V m^4/C^2
Cubic coefficient c: 4.5831e+19 V m^6/C^3
Swing ratio r: 0.59521
a*sigma_a^2: 205.144 V
c*sigma_a^3: 20.351 V
Maximum sheath width: 6.689 mm
Maximum sheath voltage: 657.77 V
Ion density at maximum edge: 2.47e+09 cm^-3
First harmonic, sine part: -667.945 V
Third harmonic, sine part: -10.175 V
Third/first ratio: 1.523 %
Upper bound of ratio, this profile: 3.030 %
Second harmonic, one sheath, cosine: -72.046 V
Second harmonic, total, below: 1e-07 V
Offset case sigma_0/sigma_a: 1.1
Offset case delta/sigma_a: 0.1
Offset case dc voltage: -69.343 V
Offset case second, cosine: -6.105 V
Ion current density: 0.1065 mA/cm2
Electron saturation current: 4.643 mA/cm2
Start mean charge 1/sigma_a: 1.5
Start mean charge 2/sigma_a: 1.15
Settled mean charge/sigma_a: 1.1372
Settled minimum sheath voltage: 3.94 V
With conduction: first, sine: -744.24 V
With conduction: third, sine: -10.264 V
With conduction: third, cosine: -0.164 V
With conduction: third, amplitude: 10.265 V
With conduction: second and dc below: 1e-06 V
Conduction, c=0: third, sine: -0.089 V
Conduction, c=0: third, cosine: -0.080 V
Thermal change of third, sine: 0.038 V
Thermal change of third, cosine: 0.009 V
Ion plasma frequency at electrode: 1.051 MHz
Ion-motion change of third, sine: -0.066 V
Bulk third harmonic amplitude, uniform density: 0.332 V
Bulk/sheath third harmonic, uniform density: 3.26 %
Standing-wave centre-edge variation: 3.93 %
success
```
